Zero-bias magnon-assisted conductance of a magnetic tunnel junction

Two identical ferromagnetic electrodes, left (L) and right (R), are separated by a thin insulating barrier. The magnetizations are parallel (P) or antiparallel (AP). An electron can tunnel directly, or it can tunnel while exchanging one magnon with the spins at either interface. The problem is to find how the second process contributes to the conductance at zero bias, and how that contribution depends on temperature.

The assumptions are these. Tunnelling is treated to lowest order. Electrons and magnons share one temperature T. The electron densities of states and the tunnelling amplitudes are constant over the energies that matter. Scattering at the interfaces is diffuse, and the two interfaces act independently. The magnons are idealized as confined to a single layer of spins at each interface. The majority and minority densities of each electrode are rM and rm. A positive bias V gives an electron going from L to R the energy eV, with e > 0. Throughout, E is a magnon energy, x = E/kT, and n = 1/(eˣ − 1) is the thermal magnon number.

**(a) Interface magnons have energy E = Ec + Dq², with q in the plane. Find their density of modes. Each interface spin occupies an area a² and supplies one mode. How wide is the band if the density stays constant?**

Solution. In an interface of area A, the modes with wavenumber below q number

A πq²/(2π)² = Aq²/(4π) = A(E − Ec)/(4πD).

The derivative with respect to E is A/(4πD), which does not depend on energy. Per spin it is a²/(4πD). One mode per spin requires this density times the width W to equal 1, so

W = 4πD/a², Em = Ec + W.

The constant density follows from two dimensions and a quadratic dispersion. A lattice band departs from it at higher energy, and the effect of that departure on the conductance is given in part (h).

**(b) The interface spins S couple to the tunnelling electron through S·σ. Which electron spin flips accompany emission and absorption of a magnon, and how strong is the process relative to direct tunnelling?**

Solution. With σ⁺ = |↑⟩⟨↓| and σ⁻ = |↓⟩⟨↑|, the transverse part of the coupling is

Sxσx + Syσy = S⁺σ⁻ + S⁻σ⁺.

Take the local magnetization along ↑. Emitting a magnon lowers the local spin through S⁻, so σ⁺ must turn the electron from ↓ to ↑. Emission therefore takes a local-minority spin to a local-majority spin, and absorption does the reverse. "Local" refers to the interface where the magnon lives.

Let an interface contain N spins at positions r_j. Each scatters with amplitude tJ/√N and a random phase φ_j. To lowest order in the magnon number,

S_j⁻ ≈ √(2S) N^(−1/2) Σ_q exp(−iq·r_j) b_q†.

The amplitude for emitting mode q into an empty mode is then

M_q = tJ √(2S) N⁻¹ Σ_j exp(iφ_j − iq·r_j).

Averaging over the phases removes the cross terms, so the squared sum over j gives N and |M_q|² = 2S|tJ|²/N. Summing over the N modes gives

Σ_q |M_q|² = 2S|tJ|² = λ|t0|², λ = 2S|tJ/t0|²,

where t0 is the direct amplitude. Spread over the constant density, the strength per unit magnon energy is λ|t0|²/W. Emission carries the further factor n + 1, and absorption the factor n.

**(c) An electron gains energy u on tunnelling, measured between the two Fermi levels. Integrate over its initial energy, and use the result to find the elastic conductances.**

Solution. The initial state must be full and the final state empty, so the required integral is

g(u) = ∫ f(ε)[1 − f(ε + u)] dε.

Write f′ = f(ε + u). Since (1 − f)/f = exp(ε/kT), and likewise for f′ at ε + u,

f′(1 − f) = exp(−u/kT) f(1 − f′).

Therefore f − f′ = f(1 − f′) − f′(1 − f) = f(1 − f′)[1 − exp(−u/kT)]. The integral of f(ε) − f(ε + u) over all ε is u, hence

g(u) = u/[1 − exp(−u/kT)].

Two relations follow directly:

g(−u) = exp(−u/kT) g(u), g(u) − g(−u) = u.

For direct tunnelling, forward minus backward flow gives g(eV) − g(−eV) = eV. With densities and squared amplitudes normalized per unit junction area, the golden rule gives

G_P0 = (2πe²/ħ)|t0|²(rM² + rm²),
G_AP0 = (2πe²/ħ)|t0|² 2rM rm.

**(d) For one magnon energy E, combine each spin-flip process with its reverse. Find the net rate at V = 0 and its derivative with respect to eV.**

Solution. First let an electron go forward while emitting a magnon. It gains eV − E. In the reverse process an electron goes backward while absorbing a magnon and gains E − eV. Apart from common factors the net rate is

J1 = (n + 1) g(eV − E) − n g(E − eV).

At V = 0, g(−E) = e⁻ˣ g(E) and (n + 1)e⁻ˣ = n, so J1 = 0. This is detailed balance, and it needs the magnons and electrons to have the same temperature.

The derivative at V = 0 is

dJ1/d(eV) = (n + 1) g′(−E) + n g′(E),

where a prime on g now means a derivative. The second sign is positive because the argument E − eV supplies another minus. Differentiating g(u) − g(−u) = u gives g′(u) + g′(−u) = 1, so

dJ1/d(eV) = (n + 1)[1 − g′(E)] + n g′(E) = n + 1 − g′(E).

Since g(E) = E(n + 1) and dn/dE = −n(n + 1)/kT,

g′(E) = n + 1 − x n(n + 1),
dJ1/d(eV) = x n(n + 1).

The other pair is forward absorption and backward emission:

J2 = n g(eV + E) − (n + 1) g(−eV − E).

Its derivative at V = 0 is n g′(E) + (n + 1) g′(−E), the same expression.

**(e) Add the channels and integrate over the magnon band. What is the zero-bias inelastic conductance for each alignment?**

Solution. In the P state, each interface allows forward emission from minority in L to majority in R, with density product rm rM. Forward absorption goes from majority to minority, with product rM rm. The two interfaces together give 4rM rm.

In the AP state, consider magnons at the right interface. The minority spin of R is the majority spin of L. Forward emission therefore has the product rM², and forward absorption has rm². The left interface contributes the same sum, so the total is 2(rM² + rm²).

Multiplying by (2πe²/ħ)λ|t0|²/W and dividing out G_P0 gives

G_in = G_P0 (2λ/W) w kT F,

w_P = 2rM rm/(rM² + rm²), w_AP = 1,

F = ∫ x n(n + 1) dx from xc = Ec/kT to xm = Em/kT.

The factor kT comes from dE = kT dx. Because n(n + 1) = −dn/dx, integration by parts gives

∫ x n(n + 1) dx = −xn + ∫ n dx = −xn + ln(1 − e⁻ˣ).

Thus

F = Φ(xc) − Φ(xm), Φ(x) = x/(eˣ − 1) − ln(1 − e⁻ˣ).

As a check, the rates were also summed with numerical integrals over electron and magnon energies, and the current was differentiated numerically. With the parameters of part (h), at 20, 100, 300 and 400 K and in both alignments, the largest difference from this formula was 7 × 10⁻⁶ relative to the formula.

If rm = 0, the inelastic conductance vanishes in the P state, because every spin flip needs a minority state, either as its initial or as its final state. It survives in the AP state, where elastic tunnelling is then blocked.

**(f) Find the temperature law for Ec ≪ kT ≪ Em, including the first terms beyond the logarithm. What happens outside this range?**

Solution. Write the two parts of Φ as

x/(eˣ − 1) = −x/2 + (x/2) coth(x/2) = 1 − x/2 + x²/12 − x⁴/720 + …

1 − e⁻ˣ = x e^(−x/2) [sinh(x/2)/(x/2)].

Using ln(sinh y/y) = y²/6 − y⁴/180 + … with y = x/2,

−ln(1 − e⁻ˣ) = −ln x + x/2 − x²/24 + x⁴/2880 + …

The linear terms cancel in the sum:

Φ(x) = 1 − ln x + x²/24 − x⁴/960 + …

For large x, Φ(x) ≈ (1 + x)e⁻ˣ, so the upper edge contributes negligibly when kT ≪ Em. Hence

G_in ≈ G_P0 (2λ/W) w kT [ln(kT/Ec) + 1 + (Ec/kT)²/24].

The leading behaviour is T ln(kT/Ec). The constant 1 is negligible beside the logarithm only when the logarithm itself is large, so it should be kept in numerical work.

The logarithm has a direct origin. For E ≪ kT, n ≈ 1/x and x n(n + 1) ≈ 1/x. Equal ratios of magnon energy then contribute equally, from Ec up to about kT. If Ec goes to zero at fixed mode density, the result diverges and this lowest-order calculation fails.

For kT ≪ Ec, F ≈ (1 + xc)exp(−xc) and the process freezes out. For kT ≫ Em, the formula gives F → ln(Em/Ec) and a conductance linear in T, but there the magnons are too numerous for the assumptions of part (b).

In the range Ec ≪ kT ≪ Em, dropping the quadratic correction gives the local exponent

d ln G_in/d ln T = 1 + 1/[1 + ln(kT/Ec)].

The growth is thus faster than linear and approaches linear slowly.

**(g) How can Ec and the coupling strength be obtained from conductance data in which the inelastic part has been isolated?**

Solution. Part (f) says that G_in/T is linear in ln T. If B is its slope,

G_in/T = B[ln(kT/Ec) + 1].

The extrapolated line crosses zero at kT = Ec/e, where e here is the base of natural logarithms. Omitting the constant 1 would give a cutoff too small by this factor.

The strength follows from the bias dependence at low temperature. When kT is far below both Ec and e|V| − Ec, there are almost no magnons to absorb, and g(u) becomes u for u > 0 and zero otherwise. For V > 0 and Ec < eV < Em, forward emission gives a current proportional to

∫ (eV − E) dE from Ec to eV = (eV − Ec)²/2.

The density products of the two interfaces add to 2rM rm in the P state and rM² + rm² in the AP state. Differentiating the current gives

G_in(V) = s(e|V| − Ec), s = G_P0 λw/W.

The identical electrodes make the total symmetric in V. Comparison with part (e) gives

G_in(V = 0, T) = 2s kT F.

The factor 2 arises because thermal magnons open both pairs of processes in part (d), while emission at one bias sign uses one of them. For kT ≪ Em, the low-temperature slope and Ec thus fix the zero-bias conductance within this model.

**(h) Evaluate the result for a junction in the regime of CoFeB/MgO/CoFeB. For direct tunnelling, take a P-state resistance-area product of 10 Ω µm², spin polarization 0.6, S = 1, D = 4 meV nm², a² = 0.08 nm², Ec = 1 meV and |tJ/t0| = 0.4. How large are the neglected effects?**

Solution. The resistance-area product gives G_P0 = 100 mS/µm². With rM : rm = 1.6 : 0.4,

w_P = 2(1.6)(0.4)/(1.6² + 0.4²) = 0.471,

so G_AP0 = 47.06 mS/µm². Also

λ = 2(1)(0.4)² = 0.32, W = 4π(4)/0.08 = 628 meV.

At 300 K, kT = 25.85 meV, ln(kT/Ec) = 3.252 and F = 4.252. Therefore

G_in,AP = 100 × (2 × 0.32/628.3) × 25.85 × 4.252 = 11.2 mS/µm²,
G_in,P = 0.471 × 11.2 = 5.27 mS/µm².

These are 23.8% and 5.3% of the respective elastic values. The logarithm without its constant would give 3.252/4.252 = 76% of the full result. Magnons below kT supply 75.5% of G_in, and the local exponent is 1.235.

Define the magnetoresistance as (G_P − G_AP)/G_AP. It is 112.5% from elastic tunnelling alone. Adding the inelastic terms gives

(100 + 5.27)/(47.06 + 11.20) − 1 = 80.7%.

It falls because the AP state gains more conductance, from a smaller elastic value. At 4 K, where kT = 0.345 meV is below the cutoff, G_in,AP is only 0.008 mS/µm². At 400 K it is 15.9 mS/µm².

Applying part (g) to calculated AP values at 50 and 100 K returns Ec = 0.992 meV. Without the constant 1, the same data give 0.365 meV. The calculated AP bias slope at 10 K, between 30 and 60 mV, is 50.9 mS/µm² per volt. With this slope and Ec = 1 meV, 2 × 50.93 × 0.02585 × 4.252 again gives 11.2 mS/µm² at 300 K. At 10 K, kT is not far below Ec. Thermal magnons leave the slope unchanged, but the extrapolated line crosses zero at e|V| = 0.35 meV, so its intercept should not be read as Ec.

Two neglected effects in the elastic current are comparable with G_in. The first comes from the loss of interface moment. The number of thermal magnons per interface spin is

(1/W) ∫ n dE ≈ −(kT/W) ln(1 − exp(−Ec/kT)) = 0.135.

For Ec ≪ kT this also grows as T ln(kT/Ec). Suppose that the electrode polarization follows the interface moment while rM + rm stays fixed. The polarization falls by 13.5%. The elastic conductance then changes by −6.6% in the P state and +14.1% in the AP state. The P change more than cancels the inelastic gain of 5.3%. The reduced polarization also changes the inelastic terms, to 6.01 mS/µm² in the P state and 10.45 mS/µm² in the AP state. With the moment loss and inelastic tunnelling together, the estimated magnetoresistance is

(93.35 + 6.01)/(53.71 + 10.45) − 1 ≈ 55%.

This keeps the spin-flip coupling at its low-temperature strength. Since [S⁺, S⁻] = 2Sz, its thermal weight is 2⟨Sz⟩ rather than 2S. The commutator fixes only the total weight, not its spread over energy. If the magnon energies are held fixed and both inelastic terms are lowered by the full 13.5%, the estimate changes to about 57%.

The second effect comes from the longitudinal part Szσz of the coupling, which conserves the electron spin. With diffuse scattering, the two interfaces together add 2|tJ/t0|²⟨Sz⟩² = 0.32 of the direct elastic conductance at T = 0, a part left out of G_P0 and G_AP0 above. If 10 Ω µm² were instead the measured total at low temperature, G_P0 and G_in would both be smaller by a factor of 1.32. As ⟨Sz⟩ falls by 13.5%, the static longitudinal part loses 0.32(1 − 0.865²) = 0.08 of the direct elastic conductance. Scattering of thermal magnons by the same coupling returns about 0.01. None of the longitudinal part is included in the magnetoresistance figures above. It scales both elastic conductances alike and so dilutes the inelastic terms. At its T = 0 size it raises the 80.7% to about 87%. At its 300 K size, a factor 1.32 − 0.08 + 0.01 = 1.25 on the elastic terms, it raises the 55% and 57% estimates to about 58% and 60%.

A T ln T term in the total conductance therefore does not by itself measure inelastic tunnelling.

The other estimates at 300 K are as follows.

- A square-lattice magnon band with the same D and a² raises G_in by 6%, because its mode density grows above the low-energy value.
- Thermal smearing raises elastic tunnelling by about 1% for a rectangular barrier 1 eV high and 1 nm thick, with effective mass 0.4 times the free-electron mass. Emission over that barrier is negligible, about 3 × 10⁻¹⁴ mS/µm².
- A 5 mV measuring bias changes G_in,AP by less than 0.1%.
- Replacing Ec by the 0.116 meV gap of a 1 T field, with g = 2 and W fixed, multiplies G_in by 1.51.

The two-dimensional magnon band is itself a strong idealization. In a real electrode the interface layer is exchange-coupled to the rest of the film, and low-energy magnons spread through its thickness. For a stack of seven such layers, 2 nm thick, with the same stiffness in all directions and the same 1 meV gap in every layer, G_in at 300 K is only about 0.31 of the value above, and the local exponent is about 1.5 instead of 1.24. The thermal magnon number per interface spin falls from 0.135 to 0.034. For such a film, the T ln T law and the fit of part (g) also need kT well below the energy of the first standing wave across the thickness, here about 10 meV. Already between 50 and 100 K the fit would return a cutoff of 3.6 meV instead of 1 meV. These figures depend on where the gap acts. If it acts on the interface layer alone, the lowest mode lies at 0.14 meV, the conductance ratio is 0.37, the magnon number is 0.044 and the fit returns 1.8 meV.

The input values are rough round numbers for this class of junction. The polarization is modest for good crystalline MgO barriers, whose room-temperature magnetoresistance can exceed 200%. The coupling ratio and the cutoff are chosen, not measured. A 1 meV cutoff is well above the 1 T field gap, and its origin is left open. Real MgO junctions also depart from the diffuse, energy-independent tunnelling assumed here, since their transmission depends on the symmetry of the electron states. The model does not size that departure. The 60 mV used for the bias slope puts 0.6 MV/cm across the barrier, well below the rough breakdown scale of several MV/cm. The numerical output below lists the values at the other temperatures.

Computed results

```
Resistance-area product, parallel: 10.0 ohm um^2
Spin polarization P: 0.60; local spin S: 1
Magnon stiffness D: 4.0 meV nm^2
Area per interface spin: 0.080 nm^2
Low-energy cutoff Ec: 1.00 meV
Amplitude ratio |tJ/t0|: 0.40; lam: 0.320
Magnon band width W: 628.3 meV
Length pi*sqrt(D/Ec): 6.28 nm
Elastic G, parallel: 100.00 mS/um^2
Elastic G, antiparallel: 47.06 mS/um^2
Elastic magnetoresistance: 112.5 %
T=4 K: kT=0.345 meV, kT/Ec=0.345, F=0.22525
  inelastic G: P 0.0037, AP 0.0079 mS/um^2; magnetoresistance 112.5 %
T=50 K: kT=4.309 meV, kT/Ec=4.309, F=2.46287
  inelastic G: P 0.5087, AP 1.0809 mS/um^2; magnetoresistance 108.8 %
T=100 K: kT=8.617 meV, kT/Ec=8.617, F=3.15434
  inelastic G: P 1.3029, AP 2.7687 mS/um^2; magnetoresistance 103.3 %
T=200 K: kT=17.235 meV, kT/Ec=17.235, F=3.84706
  inelastic G: P 3.1781, AP 6.7536 mS/um^2; magnetoresistance 91.7 %
T=300 K: kT=25.852 meV, kT/Ec=25.852, F=4.25245
  inelastic G: P 5.2696, AP 11.1978 mS/um^2; magnetoresistance 80.7 %
T=400 K: kT=34.469 meV, kT/Ec=34.469, F=4.54010
  inelastic G: P 7.5014, AP 15.9404 mS/um^2; magnetoresistance 70.6 %
300 K: ln(kT/Ec): 3.2524
300 K: ln(kT/Ec)+1: 4.2524
300 K: AP inelastic/elastic: 23.80 %
300 K: P inelastic/elastic: 5.27 %
300 K: share from magnons below kT: 75.5 %
300 K: local exponent, direct: 1.2351; formula: 1.2352
Largest direct/formula relative difference: 6.9e-06
Plane-wave count: 39805; predicted: 39788.7
Ec recovered from 50 and 100 K: 0.9918 meV
Same, constant 1 ignored: 0.3649 meV
10 K bias slope, P: 23.967 mS/um^2 per V
10 K bias slope, AP: 50.930 mS/um^2 per V
300 K AP inelastic G from slope: 11.1978 mS/um^2
Lattice/constant-density G: 30 K 1.0072, 300 K 1.0612
300 K: magnons per interface spin: 0.1346
300 K: elastic change from moment loss, P: -6.65 %
300 K: elastic change from moment loss, AP: 14.12 %
Barrier: 1.0 eV, 1.0 nm, effective mass 0.40 m_e
300 K: elastic thermal smearing: 1.16 %
300 K: emission over barrier: 2.66e-14 mS/um^2
Magnon gap from 1 T with g=2: 0.1158 meV
300 K: inelastic G ratio, that gap/chosen Ec: 1.507
300 K: AP inelastic G ratio, 5 mV/zero bias: 1.00073
Barrier field at 60 mV: 0.60 MV/cm
```
